\section*{The CZAR estimator for extended-system ABF}

In extended-system adaptive biasing force sampling (eABF), a collective variable is tied by a spring to an auxiliary coordinate, and the bias acts on that coordinate. We show that the mean force on the auxiliary coordinate belongs to a smoothed free-energy profile. We then derive the corrected $z$-averaged restraint (CZAR) estimator, which gives the gradient of the physical profile for every spring constant.

\subsection*{Premises and conventions}

\textbf{Physical system.} The system is classical, with Cartesian coordinates $q$, potential energy $U(q)$ and temperature $T$. We write $\beta=1/(k_{\mathrm B}T)$; the letter $k$ without a subscript is the spring constant. A scalar collective variable $\xi(q)$ takes values $s$ on the real line. Its free-energy profile $F(s)$ is defined by
\begin{equation}
e^{-\beta F(s)}=C\int dq\,\delta\bigl(\xi(q)-s\bigr)\,e^{-\beta U(q)},
\label{eq:F}
\end{equation}
where the constant $C$ fixes the units and the zero of $F$. We assume that $F$ is smooth and bounded below. A prime denotes the derivative of a function with respect to its argument.

\textbf{Extended system.} The auxiliary coordinate $\lambda$ moves in a fixed interval $\Lambda$, which is either the whole line or a finite interval with reflecting walls. The total potential energy is
\begin{equation}
U_{\mathrm{ext}}(q,\lambda)=U(q)+\frac{k}{2}\bigl(\xi(q)-\lambda\bigr)^2+V(\lambda),\qquad k>0 .
\label{eq:Uext}
\end{equation}
The bias $V$ is smooth and bounded below on $\Lambda$. It depends neither on $q$ nor on time, so an adaptive bias is held fixed while the data are collected.

\textbf{Sampling.} All coordinates, including $\lambda$, have constant masses and are thermostatted at the same $T$. The dynamics is ergodic and samples the canonical distribution of the extended system, which we assume to be normalisable. The momenta then integrate out to a constant, and the configurational density is proportional to $e^{-\beta U_{\mathrm{ext}}}$.

In this biased ensemble, $\langle\cdot\rangle_\lambda$ is an average at fixed $\lambda$, and $\langle\cdot\rangle_s$ is an average at fixed $\xi(q)=s$.

\subsection*{Step 1: the joint density}

The joint density of $s$ and $\lambda$ is the integral of the configurational density over $q$ with the factor $\delta(\xi(q)-s)$. This factor lets us replace $\xi(q)$ by $s$ in the spring energy. The spring and bias factors then do not depend on $q$ and leave the integral, and what remains is the integral in Eq.~\eqref{eq:F}. Hence
\begin{equation}
P_b(s,\lambda)=\frac{1}{Z_b}\exp\left\{-\beta\left[F(s)+\frac{k}{2}(s-\lambda)^2+V(\lambda)\right]\right\},
\label{eq:joint}
\end{equation}
with a normalisation constant $Z_b$. The next two steps examine the two marginals of this density.

\subsection*{Step 2: the mean force on $\lambda$}

Define the coupling width $\sigma=\sqrt{k_{\mathrm B}T/k}$ and a profile $A_k$ by
\begin{equation}
e^{-\beta A_k(\lambda)}=\int_{-\infty}^{\infty}ds\,e^{-\beta F(s)}\,
\frac{e^{-(s-\lambda)^2/2\sigma^2}}{\sqrt{2\pi\sigma^2}} .
\label{eq:Ak}
\end{equation}
The Boltzmann factor of $A_k$ is thus the Boltzmann factor of $F$ convolved with a normalised Gaussian. Integrating Eq.~\eqref{eq:joint} over $s$ shows that the marginal density of $\lambda$ is proportional to $e^{-\beta[A_k(\lambda)+V(\lambda)]}$.

At fixed $\lambda$ the factor $e^{-\beta V}$ cancels on normalisation, so the conditional density of $s$ is the integrand of Eq.~\eqref{eq:Ak} divided by the integral. Since $e^{-\beta F}$ is bounded, we may differentiate under the integral sign. This brings down $(s-\lambda)/\sigma^2=\beta k(s-\lambda)$, and division by $-\beta e^{-\beta A_k}$ gives
\begin{equation}
A_k'(\lambda)=k\bigl(\lambda-\langle s\rangle_\lambda\bigr).
\label{eq:meanforce}
\end{equation}
The spring exerts the force $k(s-\lambda)$ on $\lambda$, and its conditional mean is therefore $-A_k'$. The eABF bias is built to cancel this mean force. A converged bias is $V=-A_k$ up to a constant, and on a finite $\Lambda$ it makes the marginal of $\lambda$ uniform.

Integrating the mean force yields $A_k$, whose relation to $F$ follows from Eq.~\eqref{eq:Ak}. A weighted average lies between the bounds of the averaged function, so $\inf F\le A_k\le\sup F$: smoothing cannot widen the range of the profile. If $e^{-\beta F}$ has bounded derivatives of all orders, we can also expand it about $s=\lambda$. The odd Gaussian moments vanish and the second is $\sigma^2$, so
\begin{equation}
e^{-\beta A_k}=e^{-\beta F}\left[1+\frac{\sigma^2}{2}\bigl(\beta^2F'^2-\beta F''\bigr)+O(\sigma^4)\right],
\end{equation}
with all functions evaluated at $\lambda$. Taking the logarithm gives
\begin{equation}
A_k=F+\frac{k_{\mathrm B}T\,F''-F'^2}{2k}+O(k^{-2}).
\label{eq:expansion}
\end{equation}

Differentiating the conditional mean $\langle s\rangle_\lambda$ gives $d\langle s\rangle_\lambda/d\lambda=\mathrm{Var}_\lambda(s)/\sigma^2$. Inserting this in the derivative of Eq.~\eqref{eq:meanforce}, we find the variance of the spring force at fixed $\lambda$:
\begin{equation}
k^2\,\mathrm{Var}_\lambda(s)=k_{\mathrm B}T\,\bigl[k-A_k''(\lambda)\bigr].
\label{eq:variance}
\end{equation}
Under the conditions of Eq.~\eqref{eq:expansion}, $A_k''$ tends to $F''$ at large $k$. In this limit the systematic error $A_k-F$ is of order $1/k$, while the variance grows in proportion to $k$.

\subsection*{Step 3: the CZAR identity}

Now integrate Eq.~\eqref{eq:joint} over $\lambda$. The factor $e^{-\beta F(s)}$ stands outside this integral and is not convolved with anything:
\begin{equation}
p_b(s)=\frac{e^{-\beta F(s)}}{Z_b}\,G(s),\qquad
G(s)=\int_\Lambda d\lambda\,e^{-\beta\left[k(s-\lambda)^2/2+V(\lambda)\right]} .
\label{eq:marginal}
\end{equation}
Because $G$ is positive, we can take the logarithm and differentiate:
\begin{equation}
\frac{d\ln p_b}{ds}=-\beta F'(s)+\frac{G'(s)}{G(s)} .
\label{eq:logder}
\end{equation}

To express $G'/G$ as an average, form the conditional density of $\lambda$ at fixed $s$. Both $F$ and $Z_b$ cancel from it:
\begin{equation}
P_b(\lambda\,|\,s)=\frac{P_b(s,\lambda)}{p_b(s)}
=\frac{e^{-\beta\left[k(s-\lambda)^2/2+V(\lambda)\right]}}{G(s)} .
\label{eq:conditional}
\end{equation}
We may differentiate $G$ under the integral sign, because $e^{-\beta V}$ is bounded and the remaining factor is a Gaussian. No boundary term arises, because $\Lambda$ does not depend on $s$. The derivative acts on the spring energy and brings down $\beta k(\lambda-s)$. By Eq.~\eqref{eq:conditional},
\begin{equation}
\frac{G'(s)}{G(s)}=\beta k\int_\Lambda d\lambda\,(\lambda-s)\,P_b(\lambda\,|\,s)
=\beta k\bigl(\langle\lambda\rangle_s-s\bigr).
\label{eq:Gder}
\end{equation}
Substituting into Eq.~\eqref{eq:logder} and solving for $F'$ gives the CZAR identity,
\begin{equation}
\boxed{\,F'(s)=-k_{\mathrm B}T\,\frac{d\ln p_b(s)}{ds}+k\bigl(\langle\lambda\rangle_s-s\bigr)\,}
\label{eq:czar}
\end{equation}
We call the first term the histogram term and the second the spring term. The histogram term is the gradient of the apparent free energy $-k_{\mathrm B}T\ln p_b$. The spring term is the mean force of the spring along $s$, and it removes the part of that gradient which the coupling to $\lambda$ has caused.

The derivation has three consequences.
\begin{itemize}
\item No expansion in $1/k$ was made. Equation~\eqref{eq:czar} holds for every $k>0$ under the stated premises.
\item The bias does not appear in the result, and $V=-A_k$ was not used. An unconverged bias, held fixed, changes the two terms but leaves their sum unchanged. The same is true of the walls on $\lambda$.
\item Equilibrium runs with the same $k$, $T$ and $\Lambda$ but different biases $V_i$ can be pooled. If run $i$ supplies a fraction $w_i$ of the samples and has normalisation $Z_i$, the pooled density again has the form of Eq.~\eqref{eq:joint}, with $e^{-\beta V}/Z_b$ replaced by $\sum_i w_i e^{-\beta V_i}/Z_i$.
\end{itemize}

\subsection*{Step 4: the estimator on a grid}

Sort the samples by their value of $\xi$ into bins of width $h$ centred at $s_j$. Let $N_j$ be the count in bin $j$, and let $D_j$ be the mean of $\lambda-\xi$ over the samples in that bin. Where bin $j$ and its two neighbours are occupied, define
\begin{equation}
\widehat{F'}(s_j)=-k_{\mathrm B}T\,\frac{\ln N_{j+1}-\ln N_{j-1}}{2h}+k\,D_j .
\label{eq:estimator}
\end{equation}
By ergodicity, the fraction of samples in bin $j$ tends to the integral of $p_b$ over the bin. This equals $h\,p_b(s_j)$ times a factor $1+O(h^2)$ that is smooth in $s_j$, since the linear Taylor term integrates to zero over a centred bin. For the same reason $D_j$ tends to $\langle\lambda\rangle_{s_j}-s_j+O(h^2)$. The total count and the factor $h$ cancel in the difference of logarithms, and the central difference has an error of order $h^2$. In the limit of a long trajectory at fixed $k$, Eq.~\eqref{eq:estimator} therefore tends to $F'(s_j)+O(h^2)$.

\subsection*{A check in closed form}

Take $F=Ks^2/2$ with $K>0$ and $V=c\lambda^2/2$ with $c\ge0$, and let $\Lambda$ be the whole line. Completing the square in Eq.~\eqref{eq:Ak} gives
\begin{equation}
A_k(\lambda)=\frac{1}{2}\,\frac{kK}{k+K}\,\lambda^2+\frac{k_{\mathrm B}T}{2}\ln\left(1+\frac{K}{k}\right),
\end{equation}
so the mean force on $\lambda$ reports a curvature smaller than $K$. Completing the square in Eq.~\eqref{eq:marginal} gives $\langle\lambda\rangle_s=ks/(k+c)$ and $G\propto\exp[-\beta kc\,s^2/(2(k+c))]$. The two terms of Eq.~\eqref{eq:czar} then add up to
\begin{equation}
\left(K+\frac{kc}{k+c}\right)s-\frac{kc}{k+c}\,s=Ks=F'(s)
\end{equation}
for every $k$ and $c$.

\subsection*{Numerical illustration: an O$^{2-}$ hop in CeO$_2$}

The model system is a memory-oxide layer of CeO$_2$ in which an O$^{2-}$ ion hops into a neighbouring vacant oxygen site. The coordinate $s$ is the displacement of the ion along the line joining the two sites. In the fluorite structure the oxygen sites form a simple cubic lattice of spacing $d=a/2$. We use the compiled lattice constant $a=5.411$~\AA{} (Stimac 2024), unchanged at the temperature of the model, so $d=2.705$~\AA. For all real $s$ we assume the model profile
\begin{equation}
F(s)=\frac{B}{2}\left(1-\cos\frac{2\pi s}{d}\right),\qquad
F'(s)=\frac{\pi B}{d}\sin\frac{2\pi s}{d},
\label{eq:model}
\end{equation}
with an assumed barrier $B=0.5$~eV. The energies and forces below are those of this model. At $T=1000$~K, an assumed spring constant $k=2$~eV/\AA$^2$ gives $\sigma=0.208$~\AA.

Put $\gamma=\beta B/2=2.90$. In terms of the modified Bessel functions $I_n$, we have $e^{\gamma\cos\theta}=I_0(\gamma)+2\sum_{n\ge1}I_n(\gamma)\cos n\theta$. The Gaussian convolution in Eq.~\eqref{eq:Ak} multiplies $\cos(2\pi ns/d)$ by $e^{-2\pi^2n^2\sigma^2/d^2}$, so
\begin{equation}
e^{-\beta A_k(\lambda)}=e^{-\gamma}\left[I_0(\gamma)+2\sum_{n=1}^{\infty}I_n(\gamma)\,
e^{-2\pi^2n^2\sigma^2/d^2}\cos\frac{2\pi n\lambda}{d}\right].
\label{eq:series}
\end{equation}

We sum this series to $n=12$, confine $\lambda$ to $\Lambda=[0,d]$ and apply the converged bias $V=-A_k$. The density $p_b(s)$ and the mean $\langle\lambda\rangle_s$ are obtained by quadrature of Eq.~\eqref{eq:joint} over $\lambda$, and the slope of $\ln p_b$ by a central difference. The table lists the gradients in eV/\AA, with $A_k'$ evaluated at $\lambda=s$.

\begin{center}
\begin{tabular}{cccccc}
\hline
$s/d$ & histogram term & spring term & CZAR sum & $F'$ & $A_k'$\\
\hline
$1/8$ & $0.041$ & $0.369$ & $0.411$ & $0.411$ & $0.254$\\
$1/4$ & $0.128$ & $0.453$ & $0.581$ & $0.581$ & $0.457$\\
$3/8$ & $0.116$ & $0.295$ & $0.411$ & $0.411$ & $0.495$\\
\hline
\end{tabular}
\end{center}

The CZAR sum reproduces $F'$ of Eq.~\eqref{eq:model} at all three points. The gradient $A_k'$ lies below $F'$ at the first two points and above it at the third. Integrated from the oxygen site to the midpoint of the hop, it gives $A_k(d/2)-A_k(0)=0.439$~eV, which is 12\% below the barrier of the model. Equation~\eqref{eq:czar} holds at every $s$, so its integral over the same range gives the full barrier, $F(d/2)-F(0)=0.5$~eV, from the same biased ensemble.